\section*{From the magnetic moments of thin films to the London depth}

\subsection*{The readings and the model}

Three superconducting films lie in a static, uniform magnetic field $B_0$ parallel to their faces. Each acquires a magnetic moment $\mathcal{M}$ along the field, reported in SI units as the screened thickness
\begin{equation}
s=-\frac{\mu_0\mathcal{M}}{S B_0},
\label{eq:sdef}
\end{equation}
where $S$ is the area of one face. The readings below were made for this exercise, as a stand-in for a measurement on aluminium films. They are interpreted with a model superconductor, and every inferred value belongs to that model. Their errors are independent, with zero mean and standard deviations $\sigma$. The film thicknesses $d$ are taken as free of error until the last section.

\begin{center}
\begin{tabular}{cccc}
film & $d$ (nm) & $s$ (nm) & $\sigma$ (nm) \\
\hline
1 & $40$ & $9.4$ & $0.1$ \\
2 & $200$ & $163.2$ & $0.4$ \\
3 & $80$ & $43.5$ & $0.2$ \\
\end{tabular}
\end{center}

In the model, each film has a uniform core of thickness $D=d-2t$ between two inert surface layers of thickness $t$, which carry no current. The core holds carriers of mass $m$, charge $q$ and number density $n$. Both $t$ and $n$ are the same in all three films. The task is to infer $t$, the depth $\lambda_L$ to which the field penetrates, and $n$, each with its uncertainty. The first step is to find the current that a vector potential $\mathbf A$ produces.

\subsection*{Minimal coupling}

The carriers are nonrelativistic spin-$\tfrac12$ fermions. Their field operators, with spin index $\alpha$, obey
\begin{equation}
\{\psi_\alpha(\mathbf r),\psi_\beta^\dagger(\mathbf r')\}=\delta_{\alpha\beta}\,\delta(\mathbf r-\mathbf r'),\qquad
\{\psi_\alpha(\mathbf r),\psi_\beta(\mathbf r')\}=0,
\end{equation}
and the density operator is $\hat n=\sum_\alpha\psi_\alpha^\dagger\psi_\alpha$. We require the Hamiltonian to be invariant under the local gauge transformation
\begin{equation}
\psi_\alpha\to e^{iq\Lambda/\hbar}\psi_\alpha,\qquad \mathbf A\to\mathbf A+\nabla\Lambda ,
\label{eq:gauge}
\end{equation}
for any smooth, real, time-independent $\Lambda(\mathbf r)$. This transformation leaves the anticommutators, $\hat n$ and $\mathbf B=\nabla\times\mathbf A$ unchanged.

\begin{quote}
\textbf{Predict before reading on.} The momentum $\mathbf p=-i\hbar\nabla$ also differentiates the phase. For which constant $\kappa$ does $(\mathbf p-\kappa\mathbf A)\psi_\alpha$ transform in the same way as $\psi_\alpha$?
\end{quote}

The product rule gives
\begin{equation}
(\mathbf p-\kappa\mathbf A-\kappa\nabla\Lambda)\,e^{iq\Lambda/\hbar}\psi_\alpha
=e^{iq\Lambda/\hbar}\left[\mathbf p-\kappa\mathbf A+(q-\kappa)\nabla\Lambda\right]\psi_\alpha .
\end{equation}
The extra term vanishes for arbitrary $\Lambda$ precisely when $\kappa=q$. We therefore replace $\mathbf p$ by $\boldsymbol\Pi=\mathbf p-q\mathbf A$ and take
\begin{equation}
H=\int d^3r\left[\frac{1}{2m}\sum_\alpha(\boldsymbol\Pi\psi_\alpha)^\dagger\cdot(\boldsymbol\Pi\psi_\alpha)-\hat{\mathbf M}\cdot\mathbf B\right]+V[\hat n].
\label{eq:H}
\end{equation}
Here $V$ contains the confining potential and the interactions, taken to depend on the density and not on $\mathbf A$. The spin magnetisation is $\hat{\mathbf M}=\tfrac12\gamma\hbar\sum_{\alpha\beta}\psi_\alpha^\dagger\boldsymbol\tau_{\alpha\beta}\psi_\beta$, with Pauli matrices $\boldsymbol\tau$ and gyromagnetic ratio $\gamma$. The phases cancel in every term of \eqref{eq:H}, whatever the value of $\gamma$.

\subsection*{The three parts of the current}

The electric current density is defined by $\hat{\mathbf J}=-\delta H/\delta\mathbf A$ at fixed field operators.

\begin{quote}
\textbf{Predict.} The Hamiltonian is quadratic in $\mathbf A$. Which term of the current will contain $\mathbf A$ itself, and does its sign depend on the sign of $q$?
\end{quote}

Multiplying out the kinetic energy, with $H_0$ the Hamiltonian at $\mathbf A=0$, gives
\begin{equation}
H=H_0+\int d^3r\left[-q\,\mathbf A\cdot\hat{\mathbf j}_p+\frac{q^2}{2m}\hat n A^2-\hat{\mathbf M}\cdot(\nabla\times\mathbf A)\right],
\end{equation}
where the paramagnetic particle current is
\begin{equation}
\hat{\mathbf j}_p=\frac{\hbar}{2mi}\sum_\alpha\left[\psi_\alpha^\dagger\nabla\psi_\alpha-(\nabla\psi_\alpha^\dagger)\psi_\alpha\right].
\label{eq:jp}
\end{equation}
For a variation $\delta\mathbf A$ that vanishes far away, integration by parts turns $\hat{\mathbf M}\cdot(\nabla\times\delta\mathbf A)$ into $\delta\mathbf A\cdot(\nabla\times\hat{\mathbf M})$. Hence
\begin{equation}
\hat{\mathbf J}=q\,\hat{\mathbf j}_p-\frac{q^2}{m}\hat n\,\mathbf A+\nabla\times\hat{\mathbf M}.
\label{eq:J}
\end{equation}
The second term is the diamagnetic current. It points against $\mathbf A$ for either sign of the charge.

\begin{quote}
\textbf{Predict.} Which of the three terms survive a gauge transformation unchanged?
\end{quote}

Inserting \eqref{eq:gauge} into \eqref{eq:jp} gives
\begin{equation}
\hat{\mathbf j}_p\to\hat{\mathbf j}_p+\frac{q}{m}\hat n\,\nabla\Lambda .
\label{eq:shift}
\end{equation}
The first term of \eqref{eq:J} thus gains $(q^2/m)\hat n\nabla\Lambda$, and the second loses the same amount. Their sum is gauge invariant, although neither is so separately. The spin term is invariant by itself, because the phases cancel in $\hat{\mathbf M}$.

\subsection*{A rigid state}

Call a state rigid if it stays the same when the field is applied, and suppose that it has $\langle\hat{\mathbf j}_p\rangle=0$ and $\langle\hat{\mathbf M}\rangle=0$. Rigidity is the central premise of the model. With $n=\langle\hat n\rangle$, the mean of \eqref{eq:J} becomes
\begin{equation}
\mathbf J=-\frac{nq^2}{m}\mathbf A .
\label{eq:london}
\end{equation}

\begin{quote}
\textbf{Predict.} The left side is gauge invariant and the right side is not. What must be added to the premise?
\end{quote}

The premise must name a gauge, since by \eqref{eq:shift} a paramagnetic current that vanishes in one gauge is nonzero in another. A steady current has no divergence and does not cross the surface. For uniform $n$, equation \eqref{eq:london} therefore needs $\nabla\cdot\mathbf A=0$ inside the body and a vanishing normal component of $\mathbf A$ at its surface. In a simply connected body these conditions fix $\mathbf A$ for a given $\mathbf B$: two such potentials differ by the gradient of a harmonic function with zero normal derivative, and that function is constant. We impose rigidity in this gauge.

Take the curl of Ampère's law $\nabla\times\mathbf B=\mu_0\mathbf J$, insert \eqref{eq:london} and use $\nabla\cdot\mathbf B=0$. The result defines the London depth:
\begin{equation}
\nabla^2\mathbf B=\frac{\mathbf B}{\lambda_L^2},\qquad \lambda_L^2=\frac{m}{\mu_0nq^2}.
\label{eq:lambda}
\end{equation}

\begin{quote}
\textbf{Predict.} Apply \eqref{eq:london} to a rigid, spherical cloud of $N$ bound carriers in a uniform field, omitting the cloud's own field. How does its moment depend on its size?
\end{quote}

With the origin at the centre, $\mathbf A=\tfrac12\mathbf B\times\mathbf r$ gives a divergence-free current for any radial density $n(r)$. The angular average of $\mathbf r\times(\mathbf B\times\mathbf r)$ is $\tfrac23r^2\mathbf B$, so the moment is
\begin{equation}
\frac12\int d^3r\;\mathbf r\times\mathbf J=-\frac{Nq^2\langle r^2\rangle}{6m}\,\mathbf B ,
\end{equation}
where $\langle r^2\rangle$ is the mean square radius per carrier. For $n_a$ independent clouds per unit volume, the ratio of $\mu_0$ times the magnetisation to $B$ is the Langevin susceptibility
\begin{equation}
\chi=-\frac{\mu_0n_aNq^2\langle r^2\rangle}{6m}=-\frac{\langle r^2\rangle}{6\lambda_L^2}.
\label{eq:langevin}
\end{equation}
In the last form, $\lambda_L$ is evaluated at the mean density $n_aN$.

\subsection*{The forward problem}

Let the core occupy $|x|<D/2$, with the field along $z$, and treat it as laterally infinite when solving for the field. Equation \eqref{eq:lambda}, with $B=B_0$ on both faces, and Ampère's law $\mu_0J_y=-dB/dx$ give
\begin{equation}
B=B_0\frac{\cosh(x/\lambda_L)}{\cosh u},\qquad
J_y=-\frac{B_0}{\mu_0\lambda_L}\frac{\sinh(x/\lambda_L)}{\cosh u},\qquad
u=\frac{D}{2\lambda_L}.
\end{equation}
The opposite current sheets at $x$ and $-x$ close at the distant edges and form a loop of width $2x$. Adding the moments of these loops gives $\mathcal M/S=\int_0^{D/2}2xJ_y\,dx$, and \eqref{eq:sdef} becomes
\begin{equation}
s=D-2\lambda_L\tanh u,\qquad D=d-2t .
\label{eq:forward}
\end{equation}

\begin{quote}
\textbf{Predict.} What does a thin film measure, and what does a thick one measure? Could two very thick films separate $\lambda_L$ from $t$?
\end{quote}

For $u\to0$, the expansion $\tanh u=u-u^3/3+\dots$ gives $s=D^3/(12\lambda_L^2)$ at leading order. The susceptibility of the core, $-s/D$, is then $-\langle x^2\rangle/\lambda_L^2$ with $\langle x^2\rangle=D^2/12$, which is the slab counterpart of \eqref{eq:langevin}. For a thick film, rewrite \eqref{eq:forward} as
\begin{equation}
s=d-2(\lambda_L+t)+\frac{4\lambda_L}{e^{2u}+1}.
\label{eq:thick}
\end{equation}
As $u\to\infty$ the last term vanishes, and every such film measures the same sum $\ell=\lambda_L+t$. Separating the two lengths takes a thinner film.

\subsection*{The inversion}

We infer the parameters from films 1 and 2 and keep film 3 as a test. Dropping the last term of \eqref{eq:thick} for film 2, subject to a check below, gives
\begin{equation}
\ell=\tfrac12(d_2-s_2)=18.4\ \mathrm{nm}.
\end{equation}
Define $b=d_1/2-\ell=(d_1-d_2+s_2)/2$, here $1.6$ nm. The core of film 1 has $D_1=2b+2\lambda_L$, so \eqref{eq:forward} reduces to an equation in one unknown:
\begin{equation}
s_1-2b=2\lambda_L\left[1-\tanh\left(1+\frac{b}{\lambda_L}\right)\right].
\label{eq:invert}
\end{equation}

\begin{quote}
\textbf{Predict.} Can two different depths fit these readings?
\end{quote}

For $b>0$, both $\lambda_L$ and the bracket are positive and increase with $\lambda_L$. The right side therefore rises monotonically from zero to infinity. The left side is positive, so there is one root. Solving numerically gives
\begin{equation}
\lambda_L=15.6\ \mathrm{nm},\qquad t=\ell-\lambda_L=2.8\ \mathrm{nm}.
\end{equation}
At these values the term dropped for film 2 is $2.4 \times 10^{-4}$ nm, less than a hundredth of $\sigma_2$.

By \eqref{eq:lambda}, the depth determines the combination $nq^2/m$. Replacing $(m,q,n)$ by $(2m,2q,n/2)$ leaves it unchanged, so the readings cannot distinguish single carriers from pairs. With $q=-e$ and an assumed mass ratio $m/m_e=1$, where $m_e$ is the free electron mass, the model's carrier density is
\begin{equation}
n=\frac{m}{\mu_0e^2\lambda_L^2}=1.16 \times 10^{29}\ \mathrm{m^{-3}}.
\label{eq:density}
\end{equation}

\subsection*{How the errors carry through}

\begin{quote}
\textbf{Predict.} Film 2 fixes the sum $\lambda_L+t$. Will the errors of the two lengths be correlated, and with which sign?
\end{quote}

We work to first order in the errors. Differentiating \eqref{eq:forward} at fixed $d$ gives
\begin{equation}
\delta s=-2g\,\delta\lambda_L-2h\,\delta t,\qquad
g=\tanh u-\frac{u}{\cosh^2u},\qquad h=\tanh^2u .
\label{eq:linear}
\end{equation}
Film 2, in the thick limit already adopted, has $g=h=1$. Film 1 has $u_1=1.10$, $g_1=0.407$ and $h_1=0.642$. Solving the two linear equations gives
\begin{equation}
\delta\lambda_L=\frac{\delta s_1-h_1\,\delta s_2}{2\Delta},\qquad
\delta t=\frac{g_1\,\delta s_2-\delta s_1}{2\Delta},
\label{eq:errors}
\end{equation}
where $\Delta=h_1-g_1=0.235$. Since $\delta s_1$ and $\delta s_2$ are independent, the averages of the squares and of the product are
\begin{equation}
\sigma_\lambda^2=\frac{\sigma_1^2+h_1^2\sigma_2^2}{4\Delta^2},\qquad
\sigma_t^2=\frac{\sigma_1^2+g_1^2\sigma_2^2}{4\Delta^2},\qquad
C=-\frac{\sigma_1^2+g_1h_1\sigma_2^2}{4\Delta^2}.
\end{equation}
The inferred lengths, with their standard deviations, are
\begin{equation}
\lambda_L=(15.6\pm0.6)\ \mathrm{nm},\qquad
t=(2.8\pm0.4)\ \mathrm{nm},
\end{equation}
and their correlation coefficient is $C/(\sigma_\lambda\sigma_t)=-0.98$. The errors partly cancel in the sum $\ell$, whose standard deviation $\sigma_2/2=0.2$ nm is smaller than that of either length. Equation \eqref{eq:density} gives $\delta n/n=-2\,\delta\lambda_L/\lambda_L$, so at the assumed mass the density has a relative standard deviation of $7.5$ per cent.

\subsection*{A test and two systematic errors}

\begin{quote}
\textbf{Predict.} Use \eqref{eq:forward} to calculate $s$ for film 3. Is $\sigma_3$ the right yardstick for the difference from the reading?
\end{quote}

The calculated value is $43.73$ nm, and it carries errors inherited from films 1 and 2. Inserting \eqref{eq:errors} into \eqref{eq:linear}, with $g_3$ and $h_3$ evaluated for film 3, gives its error as $w_1\delta s_1+w_2\delta s_2$, where
\begin{equation}
w_1=\frac{h_3-g_3}{\Delta}=0.27,\qquad
w_2=\frac{g_3h_1-h_3g_1}{\Delta}=0.79.
\end{equation}
The difference, reading minus calculation, thus has the standard deviation $(\sigma_3^2+w_1^2\sigma_1^2+w_2^2\sigma_2^2)^{1/2}=0.38$ nm. The actual difference is $-0.23$ nm, so film 3 agrees with the model within one standard deviation.

\begin{quote}
\textbf{Predict.} Suppose that all thicknesses share an offset $\delta d$, or that all moments are too large by a factor $1+\varepsilon$. Which of these changes the inferred London depth?
\end{quote}

The thicknesses enter \eqref{eq:invert} through $d_1-d_2$, so a common offset leaves $\lambda_L$ and $n$ unchanged and shifts $t$ by $\delta d/2$. A common scale error means $\delta s_i=\varepsilon s_i$, and \eqref{eq:errors} gives
\begin{equation}
\delta\lambda_L=\varepsilon\,\frac{s_1-h_1s_2}{2\Delta}.
\end{equation}
For $\varepsilon=0.5$ per cent the shift is $-1.0$ nm, larger in magnitude than $\sigma_\lambda$. To keep this shift below the random error of the London depth, the scale of the moments must be known to better than $0.29$ per cent.